\section*{Second-order self-energy correction to Koopmans energies}

\subsection*{Statement and conventions}

Consider a molecule with clamped nuclei, a finite set of spin-orbitals and a closed-shell Hartree--Fock determinant $\Phi_0$ of $N$ electrons. The labels $i,j,k,l$ denote occupied spin-orbitals, $a,b$ virtual ones, and $p,q,r,s,t$ any. The orbitals are canonical with energies $\varepsilon_p$, every virtual energy lies above every occupied one, and $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$. Sums run over all values of their labels unless restricted. Units have $\hbar=1$, so $\omega$ is an energy.

Koopmans' theorem gives the vertical ionization energy $-\varepsilon_k$ for removal of an electron from orbital $k$. Through second order in the electron interaction that Hartree--Fock leaves out, the result is
\begin{equation}
I_k=-\varepsilon_k-\Sigma_{kk}(\varepsilon_k),\label{eq:result}
\end{equation}
\begin{equation}
\Sigma_{kk}(\omega)=\frac12\sum_{iab}\frac{|\langle ki\|ab\rangle|^2}{\omega+\varepsilon_i-\varepsilon_a-\varepsilon_b}
+\frac12\sum_{aij}\frac{|\langle ka\|ij\rangle|^2}{\omega+\varepsilon_a-\varepsilon_i-\varepsilon_j}.\label{eq:sigma}
\end{equation}

Both derivations use the same division of the Hamiltonian. With $v_{pq}=\sum_i\langle pi\|qi\rangle$ the Hartree--Fock potential,
\begin{equation}
H=E_{\rm HF}+H_0+V,\qquad H_0=\sum_p\varepsilon_p a_p^\dagger a_p-\sum_i\varepsilon_i,\label{eq:H}
\end{equation}
\begin{equation}
V=\frac14\sum_{pqrs}\langle pq\|rs\rangle a_p^\dagger a_q^\dagger a_s a_r-\sum_{pq}v_{pq}a_p^\dagger a_q+\frac12\sum_{ij}\langle ij\|ij\rangle .\label{eq:V}
\end{equation}
The constants are such that $H_0\Phi_0=0$ and $\langle\Phi_0|V|\Phi_0\rangle=0$.

\subsection*{First derivation: equation of motion of the Green's function}

Let $\langle\cdots\rangle$ be the average in the normalized $N$-electron ground state of $H$, and define
\begin{equation}
G_{pq}(t-t')=-i\langle T\,a_p(t)a_q^\dagger(t')\rangle .
\end{equation}
Its Fourier transform has removal poles at $\omega=E^{N}-E^{N-1}$, that is, at minus the ionization energies. The Heisenberg equation reads
\begin{equation}
i\partial_t a_p=\varepsilon_p a_p+J_p,\qquad J_p=[a_p,V]=\frac12\sum_{rst}\langle pr\|st\rangle a_r^\dagger a_t a_s-\sum_r v_{pr}a_r .\label{eq:J}
\end{equation}

Differentiating $G$ with respect to $t$ gives a delta function from the time ordering and a new function $F_{pq}=-i\langle T J_p(t)a_q^\dagger(t')\rangle$. After Fourier transformation,
\begin{equation}
(\omega-\varepsilon_p)G_{pq}=\delta_{pq}+F_{pq}.
\end{equation}
The adjoint of Eq.~\eqref{eq:J} is $(-i\partial_{t'}-\varepsilon_q)a_q^\dagger=J_q^\dagger$. Differentiating $F$ with respect to $t'$ therefore yields
\begin{equation}
(\omega-\varepsilon_q)F_{pq}=M_{pq}+C_{pq}(\omega),
\end{equation}
where $M_{pq}=\langle\{J_p,a_q^\dagger\}\rangle$ comes from the time ordering and $C_{pq}$ is the transform of $-i\langle TJ_p(t)J_q^\dagger(t')\rangle$. With $G^0_p=1/(\omega-\varepsilon_p)$, the two equations combine to
\begin{equation}
G_{pq}=G^0_p\delta_{pq}+G^0_p\,[M_{pq}+C_{pq}(\omega)]\,G^0_q .\label{eq:GT}
\end{equation}

The static part follows from the anticommutator
\begin{equation}
\{J_p,a_q^\dagger\}=\sum_{rs}\langle pr\|qs\rangle a_r^\dagger a_s-v_{pq}.\label{eq:M}
\end{equation}
Its average in $\Phi_0$ is $v_{pq}-v_{pq}=0$, so $M$ has no first-order part. The second-order part needs the first-order change of the ground state. Brillouin's theorem excludes single excitations from that change, which leaves double excitations, and a one-electron operator does not connect these with $\Phi_0$. Hence $M$ vanishes through second order.

The operators $J_p$ and $J_q^\dagger$ are each of first order. In second order $C$ can therefore be evaluated with $\Phi_0$ and $H_0$. Inserting complete sets of determinants $n$ with $N+1$ and $m$ with $N-1$ electrons gives, for the diagonal element and away from the poles,
\begin{equation}
C^{(2)}_{kk}(\omega)=\sum_n\frac{|\langle n|J_k^\dagger|\Phi_0\rangle|^2}{\omega-E_n^0}
+\sum_m\frac{|\langle m|J_k|\Phi_0\rangle|^2}{\omega+E_m^0},\label{eq:C}
\end{equation}
where $E^0$ denotes eigenvalues of $H_0$.

In $J_k\Phi_0$ the terms of Eq.~\eqref{eq:J} with $r$ occupied contract to $\sum_i v_{ki}a_i\Phi_0$ and cancel against the potential term. What remains is
\begin{equation}
J_k\Phi_0=\sum_a\sum_{i<j}\langle ka\|ij\rangle\,a_a^\dagger a_j a_i\Phi_0,\qquad E_m^0=\varepsilon_a-\varepsilon_i-\varepsilon_j .
\end{equation}
By the same cancellation,
\begin{equation}
J_k^\dagger\Phi_0=\sum_i\sum_{a<b}\langle ab\|ki\rangle\,a_a^\dagger a_b^\dagger a_i\Phi_0,\qquad E_n^0=\varepsilon_a+\varepsilon_b-\varepsilon_i .
\end{equation}
Replacing each ordered sum by half the unrestricted sum turns Eq.~\eqref{eq:C} into the right-hand side of Eq.~\eqref{eq:sigma}.

The self-energy is defined by the Dyson equation $G=G^0+G^0\Sigma G$. Since Eq.~\eqref{eq:GT} has no first-order term, $\Sigma$ begins in second order, where comparison gives $\Sigma^{(2)}=C^{(2)}$.

The poles of $G$ are the zeros of $\det[\omega-\varepsilon-\Sigma(\omega)]$. An element $\Sigma_{kp}$ with $\varepsilon_p\ne\varepsilon_k$ shifts the pole by a term of the form $\Sigma_{kp}\Sigma_{pk}/(\varepsilon_k-\varepsilon_p)$, which is of fourth order. Between degenerate orbitals the element is taken to vanish by symmetry. The diagonal condition is then
\begin{equation}
\omega_k=\varepsilon_k+\Sigma_{kk}(\omega_k).\label{eq:pole}
\end{equation}
Because $\omega_k-\varepsilon_k$ is itself of second order, replacing the argument $\omega_k$ by $\varepsilon_k$ changes the right-hand side in fourth order. With $I_k=-\omega_k$, Eq.~\eqref{eq:result} follows.

\subsection*{Second derivation: energies of molecule and ion}

This route uses no Green's function. It applies Rayleigh--Schr\"odinger perturbation theory to two states, $\Phi_0$ and the hole determinant $\Phi_k=a_k\Phi_0$, with the common $H_0$ and $V$ of Eqs.~\eqref{eq:H} and \eqref{eq:V}.

In zeroth order the energies differ by $-\varepsilon_k$. In first order, removing $k$ changes the two-electron part of $\langle V\rangle$ by $-v_{kk}$ and the potential part by $+v_{kk}$. The first-order energy of the ion is therefore zero, like that of the molecule, and Koopmans' value stands through first order.

For the molecule, Brillouin's theorem leaves double excitations in second order:
\begin{equation}
E^{(2)}_N=\sum_{i<j}\sum_{a<b}\frac{|\langle ij\|ab\rangle|^2}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b}.\label{eq:EN}
\end{equation}

For the ion, the Slater--Condon rules give four classes of determinants that could couple to $\Phi_k$.

\emph{(a) Another single hole.} The element between $\Phi_k$ and $\Phi_l$, $l\neq k$, contains $v_{kl}$ from the two-electron part and the same quantity with opposite sign from the potential. It vanishes.

\emph{(b) A single excitation $j\to a$ beside the hole $k$.} The ion lacks the electron in $k$, so its two-electron part supplies $v_{aj}-\langle ak\|jk\rangle$. The potential part removes $v_{aj}$, and the element is $-\langle ak\|jk\rangle$. The energy denominator is $\varepsilon_j-\varepsilon_a$.

\emph{(c) A double excitation $i,j\to a,k$ that fills the hole.} The element has modulus $|\langle ka\|ij\rangle|$ with $i,j\ne k$. The final determinant has zeroth-order energy $\varepsilon_a-\varepsilon_i-\varepsilon_j$, so the denominator is $-(\varepsilon_k+\varepsilon_a-\varepsilon_i-\varepsilon_j)$.

\emph{(d) A double excitation $i,j\to a,b$ with the hole kept.} Here $i,j\neq k$, and element and denominator agree with those in Eq.~\eqref{eq:EN}.

Subtracting Eq.~\eqref{eq:EN} from the second-order energy of the ion cancels every pair $ij$ in class (d). The pairs of the molecule that contain $k$ are left over with a minus sign. The sum is
\begin{equation}
I_k=-\varepsilon_k-R_k-P_k+D_k,\label{eq:split}
\end{equation}
\begin{equation}
R_k=\sum_{aj}\frac{|\langle ka\|kj\rangle|^2}{\varepsilon_a-\varepsilon_j},\qquad
P_k=\frac12\sum_a\sum_{i,j\neq k}\frac{|\langle ka\|ij\rangle|^2}{\varepsilon_k+\varepsilon_a-\varepsilon_i-\varepsilon_j},\label{eq:RP}
\end{equation}
\begin{equation}
D_k=\frac12\sum_{iab}\frac{|\langle ki\|ab\rangle|^2}{\varepsilon_a+\varepsilon_b-\varepsilon_k-\varepsilon_i}.\label{eq:D}
\end{equation}

To compare with Eq.~\eqref{eq:sigma}, set $\omega=\varepsilon_k$. The first sum there is $-D_k$. In the second sum, the terms with $i=k$ and those with $j=k$ are equal, so together they cancel the factor $1/2$ and give $R_k$. The remaining terms are $P_k$. Thus $\Sigma_{kk}(\varepsilon_k)=R_k+P_k-D_k$, and Eq.~\eqref{eq:split} is Eq.~\eqref{eq:result}.

\subsection*{What each route assumes}

Both routes assume a Hartree--Fock reference, canonical orbitals and truncation at second order in $V$.

The first route assumes a nondegenerate ground state that can be expanded about $\Phi_0$, and a removal pole that develops from $\varepsilon_k$. It uses the Hartree--Fock condition to remove $M$. It also requires that $\Sigma$ does not couple degenerate orbitals and that $\varepsilon_k$ does not coincide with a pole of $\Sigma_{kk}$.

The second route assumes that both $\Phi_0$ and $\Phi_k$ can be expanded separately. It uses the Hartree--Fock condition to remove the single excitations of the molecule and the coupling (a). It requires nonzero denominators in class (c), and symmetry must prevent second-order coupling of $\Phi_k$ to hole determinants of the same energy. It yields the self-energy at $\omega=\varepsilon_k$, whereas the first route yields it as a function of $\omega$.

\subsection*{Signs and the order of two levels}

The terms of $R_k$ are nonnegative. They come from single excitations of the ion, which by Thouless' theorem describe a first-order change of its orbitals. Relaxation therefore does not raise $I_k$. The terms of $D_k$ are also nonnegative: they are the pair-correlation energy that the molecule loses with the electron $k$, and they do not lower $I_k$.

The ion pair-correlation term $P_k$ has a definite sign under a condition. Let $\varepsilon_{\rm H}$ and $\varepsilon_{\rm L}$ be the highest occupied and lowest virtual energies. Since $\varepsilon_a-\varepsilon_i\geq\varepsilon_{\rm L}-\varepsilon_{\rm H}$ and $\varepsilon_j-\varepsilon_k\leq\varepsilon_{\rm H}-\varepsilon_k$, all denominators in $P_k$ are positive if
\begin{equation}
\varepsilon_{\rm L}-\varepsilon_{\rm H}>\varepsilon_{\rm H}-\varepsilon_k .\label{eq:cond}
\end{equation}
Then $P_k$ does not raise $I_k$.

Now let $\sigma$ and $\pi$ be two occupied levels with $\varepsilon_\pi>\varepsilon_\sigma$. Koopmans' theorem places the $\pi$ ionization lower. Equation~\eqref{eq:result} reverses the order, $I_\sigma<I_\pi$, if
\begin{equation}
\Sigma_{\sigma\sigma}(\varepsilon_\sigma)-\Sigma_{\pi\pi}(\varepsilon_\pi)>\varepsilon_\pi-\varepsilon_\sigma .\label{eq:rev}
\end{equation}
The correlation energy of the pair $\sigma\pi$ occurs in both $D_\sigma$ and $D_\pi$ with the same value and drops out of this difference.

\subsection*{A model reversal}

A model with five spin-orbitals shows the reversal. Its levels $\sigma$ and $\pi$ share with $3\sigma_g$ and one component of $1\pi_u$ in N$_2$ their behaviour under reflection in a plane through the axis: even and odd. A deeper occupied level $\kappa$ and a virtual level $\sigma^*$ are even, and a virtual level $\pi^*$ is odd. Each level holds one electron of a single spin direction, and $\Phi_0$ fills $\kappa$, $\sigma$ and $\pi$. The formulas above apply unchanged, since they are written in spin-orbitals and the closed shell enters no step.

The orbital energies are assumed parameters: $\varepsilon_\kappa=-20$ eV, $\varepsilon_\sigma=-17$ eV, $\varepsilon_\pi=-16$ eV, $\varepsilon_{\pi^*}=4$ eV and $\varepsilon_{\sigma^*}=10$ eV. The integrals are also assumed:
\begin{equation}
\begin{aligned}
\langle\sigma\pi^*\|\sigma\pi\rangle&=4\ \text{eV},&\langle\sigma\pi^*\|\kappa\pi\rangle&=4\ \text{eV},\\
\langle\sigma\pi\|\pi^*\sigma^*\rangle&=3\ \text{eV},&\langle\pi\kappa\|\pi^*\sigma^*\rangle&=4\ \text{eV},\\
\langle\pi\sigma^*\|\pi\sigma\rangle&=2\ \text{eV},&\langle\pi\pi^*\|\kappa\sigma\rangle&=2\ \text{eV}.
\end{aligned}
\end{equation}
Integrals not related to these by antisymmetry or Hermiticity are zero. The one-electron part of $H$ is chosen so that the Fock matrix is diagonal with the stated energies. Each listed integral contains an even number of odd orbitals, so reflection symmetry keeps the $\sigma$ and $\pi$ holes apart.

For the $\sigma$ hole, Eqs.~\eqref{eq:RP} and \eqref{eq:D} reduce to
\begin{equation}
\begin{aligned}
R_\sigma&=\frac{\langle\sigma\pi^*\|\sigma\pi\rangle^2}{\varepsilon_{\pi^*}-\varepsilon_\pi},\qquad
P_\sigma=\frac{\langle\sigma\pi^*\|\kappa\pi\rangle^2}{\varepsilon_\sigma+\varepsilon_{\pi^*}-\varepsilon_\kappa-\varepsilon_\pi},\\
D_\sigma&=\frac{\langle\sigma\pi\|\pi^*\sigma^*\rangle^2}{\varepsilon_{\pi^*}+\varepsilon_{\sigma^*}-\varepsilon_\sigma-\varepsilon_\pi}.
\end{aligned}
\end{equation}
For the $\pi$ hole they become
\begin{equation}
\begin{aligned}
R_\pi&=\frac{\langle\pi\sigma^*\|\pi\sigma\rangle^2}{\varepsilon_{\sigma^*}-\varepsilon_\sigma},\qquad
P_\pi=\frac{\langle\pi\pi^*\|\kappa\sigma\rangle^2}{\varepsilon_\pi+\varepsilon_{\pi^*}-\varepsilon_\kappa-\varepsilon_\sigma},\\
D_\pi&=D_\sigma+\frac{\langle\pi\kappa\|\pi^*\sigma^*\rangle^2}{\varepsilon_{\pi^*}+\varepsilon_{\sigma^*}-\varepsilon_\pi-\varepsilon_\kappa}.
\end{aligned}
\end{equation}

The values in eV are as follows. The last column results from diagonalizing the full model Hamiltonian in the sectors with $N$ and $N-1$ electrons.
\begin{center}
\begin{tabular}{lcccccc}
hole & $-\varepsilon_k$ & $R_k$ & $P_k$ & $D_k$ & $I_k$, Eq.~\eqref{eq:split} & $I_k$, full\\
$\sigma$ & 17.00 & 0.80 & 0.70 & 0.19 & 15.70 & 15.75\\
$\pi$ & 16.00 & 0.15 & 0.16 & 0.51 & 16.20 & 16.20
\end{tabular}
\end{center}

Condition~\eqref{eq:cond} holds for both holes. Relaxation and ion pair correlation outweigh pair removal for $\sigma$, so its ionization energy falls below Koopmans' value. For $\pi$, pair removal outweighs the other two terms and its ionization energy rises. The difference of the self-energies is 1.51 eV, which exceeds the orbital separation of 1.00 eV. Criterion~\eqref{eq:rev} is met, and the $\sigma$ ionization becomes the lower one. The full diagonalization of the model gives the same reversed order.